# Equivalent Constant Temperature for Arrhenius Damage, and When It Exceeds the Mean: test program

```python
"""
Result under test: for damage dD/dt = g(D) A exp(-theta/T(t)), theta = Ea/k,
the equivalent constant temperature is T_eq = -theta / ln<exp(-theta/T)>.
T_eq exceeds the arithmetic mean <T> if and only if Ea exceeds one threshold
energy E_c of the profile, and 2 k Tmin < E_c < 2 k Tmax.
Symbols: D damage, T temperature (K), Ea activation energy (eV),
k Boltzmann constant (eV/K), <...> time average, g any positive function.
Example: gold line, daily two-level temperature cycle, rough typical values.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import logsumexp
from scipy.stats import norm

k_ev = const.k / const.e
rng = np.random.default_rng(7)


def equivalent_temperature(theta, temps, weights):
    return -theta / logsumexp(-theta / np.asarray(temps), b=weights)


# ---------- inputs of the example ----------
Ea = 0.9
theta = Ea / k_ev
temps = np.array([420.0, 330.0])
hours = np.array([6.0, 18.0])
period = hours.sum()
weights = hours / period
T_test, life_test, sigma = 525.0, 200.0, 0.5
service_days = 5 * 365
hours_per_year = 365 * 24.0

# ---------- test: inflection point of the Arrhenius factor ----------
Ts, ths = sp.symbols("T theta", positive=True)
curvature = sp.diff(sp.exp(-ths / Ts), Ts, 2)
inflection = sp.solve(sp.simplify(curvature * sp.exp(ths / Ts)), Ts)
assert len(inflection) == 1 and sp.simplify(inflection[0] - ths / 2) == 0
assert curvature.subs({ths: 1, Ts: sp.Rational(2, 5)}) > 0
assert curvature.subs({ths: 1, Ts: sp.Rational(3, 5)}) < 0

# ---------- test: nonlinear damage, smooth profile, both time orders ----------
T_mid, swing = 380.0, 15.0


def relative_rate(T):
    return 0.5 * np.exp(theta / T_mid - theta / T)


def final_damage(temperature, law):
    sol = solve_ivp(lambda t, D: law(D, relative_rate(temperature(t))),
                    (0, 1), [0.0], rtol=1e-10, atol=1e-12, max_step=0.02)
    assert sol.success
    return sol.y[0, -1]


def profile_up(t):
    return T_mid + swing * np.sin(2 * np.pi * t)


def profile_down(t):
    return T_mid - swing * np.sin(2 * np.pi * t)


def separable(D, r):
    return (1 + 2 * D**2) * r


def with_recovery(D, r):
    return r - 2 * D


mean_factor = quad(lambda t: np.exp(-theta / profile_up(t)), 0, 1,
                   epsabs=0, epsrel=1e-11)[0]
T_eq_smooth = -theta / np.log(mean_factor)
D_up = final_damage(profile_up, separable)
D_down = final_damage(profile_down, separable)
D_const = final_damage(lambda t: T_eq_smooth, separable)
D_arith = final_damage(lambda t: T_mid, separable)
assert abs(D_up / D_const - 1) < 1e-7
assert abs(D_down / D_const - 1) < 1e-7
assert D_arith < 0.95 * D_const
R_up = final_damage(profile_up, with_recovery)
R_down = final_damage(profile_down, with_recovery)
assert abs(R_up / R_down - 1) > 0.05

# ---------- test: one threshold, its bounds, monotonic rise, on random profiles
for trial in range(200):
    n = rng.integers(2, 7)
    T = rng.uniform(200, 600, n)
    w = rng.uniform(0.2, 1, n)
    w /= w.sum()
    mean = w @ T
    grid = np.geomspace(0.2 * T.min(), 20 * T.max(), 300)
    Teq = np.array([equivalent_temperature(th, T, w) for th in grid])
    assert np.all(np.diff(Teq) > 0)
    assert np.all(Teq > 1 / (w @ (1 / T))) and np.all(Teq < T.max())
    assert np.all(Teq[grid >= 2 * T.max()] > mean)
    assert np.all(Teq[grid <= 2 * T.min()] < mean)
    assert np.count_nonzero(np.diff(np.sign(Teq - mean))) == 1

# ---------- test: limits of small and large activation energy ----------
T_harm = 1 / (weights @ (1 / temps))
assert abs(equivalent_temperature(1e-3, temps, weights) - T_harm) < 1e-3
assert abs(equivalent_temperature(1e8, temps, weights) - temps.max()) < 0.01

# ---------- test: small-swing formula, fourth-order error for a sine swing ----
T_mean = weights @ temps


def small_swing_shift(variance, m):
    return variance * (theta - 2 * m) / (2 * m**2)


phase = 2 * np.pi * np.arange(256) / 256
errors = []
for amp in (4.0, 2.0):
    T = T_mean + amp * np.sin(phase)
    exact = equivalent_temperature(theta, T, np.full(256, 1 / 256)) - T_mean
    errors.append(exact - small_swing_shift(amp**2 / 2, T_mean))
error_ratio = errors[0] / errors[1]
assert 15 < error_ratio < 17

# ---------- example: equivalent temperature, threshold, lifetime ----------
T_eq = equivalent_temperature(theta, temps, weights)
rates = np.exp(-theta / temps)
mean_rate = weights @ rates
T_root = brentq(lambda T: np.exp(theta / 420 - theta / T)
                - mean_rate * np.exp(theta / 420), 330, 420, xtol=1e-11)
assert abs(T_root - T_eq) < 1e-7
theta_c = brentq(lambda th: equivalent_temperature(th, temps, weights) - T_mean,
                 2 * temps.min(), 2 * temps.max())
hot_share = weights[0] * rates[0] / mean_rate
life_eq = life_test * np.exp(theta / T_eq - theta / T_test)
life_mean = life_test * np.exp(theta / T_mean - theta / T_test)
service_hours = service_days * period
failed_eq = norm.cdf(np.log(service_hours / life_eq) / sigma)
failed_mean = norm.cdf(np.log(service_hours / life_mean) / sigma)

# ---------- test: population followed through the real daily cycle ----------
days = 200000
step_exposure = hours * np.exp(theta / T_test - theta / temps)
exposure = np.concatenate(([0.0], np.cumsum(np.tile(step_exposure, days))))
clock = np.concatenate(([0.0], np.cumsum(np.tile(hours, days))))
parts = 200000
survivable = life_test * np.exp(sigma * rng.standard_normal(parts))
assert survivable.max() < exposure[-1]
fail_time = np.interp(survivable, exposure, clock)
constant_time = survivable * np.exp(theta / T_eq - theta / T_test)
largest_gap = np.max(np.abs(fail_time - constant_time))
assert largest_gap < period
failed_sim = np.mean(fail_time <= service_hours)
sampling_error = np.sqrt(failed_eq * (1 - failed_eq) / parts)
assert abs(failed_sim - failed_eq) < 5 * sampling_error

# ---------- reversed case and small swing for the text ----------
Ea_low = 0.03
T_eq_low = equivalent_temperature(Ea_low / k_ev, temps, weights)
assert T_harm < T_eq_low < T_mean < T_eq
half_swing = 5.0
T_eq_small = equivalent_temperature(
    theta, [T_mean - half_swing, T_mean + half_swing], [0.5, 0.5])
variance = weights @ (temps - T_mean)**2

# ---------- neglected effects: life relative to the model's life ----------
# Prefactor 1/T in the rate, with the same test result as anchor.
rate_pref = weights @ (rates / temps)
T_eq_pref = brentq(lambda T: np.exp(-theta / T) / T / rate_pref - 1, 330, 420)
life_pref = (life_test * np.exp(-theta / T_test) / T_test) / rate_pref

# Joule heating through the oxide, one-dimensional heat flow (no spreading).
j = 5e9                      # A/m2
rho_300 = 2.4e-8             # ohm m, taken proportional to T
metal_t, oxide_t, k_oxide = 1e-6, 1e-6, 1.4
rho = rho_300 * temps / 300
heating = j**2 * rho * metal_t * oxide_t / k_oxide
life_ratio_joule = mean_rate / (weights @ np.exp(-theta / (temps + heating)))

# No current, hence no electromigration, in the cold phase.
life_ratio_off = mean_rate / (weights[0] * rates[0])

# Exponential warm-up and cool-down of the module.
lag = 1 / 6                  # h
step = temps[0] - temps[1]


def lagged(t, start, end):
    return np.exp(theta / 420 - theta / (end + (start - end) * np.exp(-t / lag)))


lag_exposure = 0.0
for length, start, end in ((6.0, 330.0, 420.0), (18.0, 420.0, 330.0)):
    for a, b in ((0.0, 2.0), (2.0, length)):
        lag_exposure += quad(lagged, a, b, args=(start, end), limit=200)[0]
life_ratio_lag = period * mean_rate * np.exp(theta / 420) / lag_exposure

# Error of 0.1 eV in the activation energy.
ea_cases = []
for energy in (0.8, 1.0):
    th = energy / k_ev
    Te = equivalent_temperature(th, temps, weights)
    ea_cases.append((energy, Te, life_test * np.exp(th / Te - th / T_test)))

# Back-stress: critical product (j L)_c = stress * volume / (Z e rho).
line_length, z_eff, stress_c, atom_volume = 200e-6, 5.0, 100e6, 1.70e-29
critical_product = stress_c * atom_volume / (z_eff * const.e * rho[0])
back_stress_share = critical_product / (j * line_length)

# Elastic thermal stress swing of gold on silicon, film taken as isotropic.
expansion_gap, young, poisson, yield_stress = 11.4e-6, 78e9, 0.44, 150e6
stress_swing = young / (1 - poisson) * expansion_gap * step

# ---------- output ----------
print(f"Activation energy Ea = {Ea:.2f} eV")
print(f"theta = Ea/k = {theta:.1f} K; theta/2 = {theta/2:.1f} K")
print(f"Hot phase: {hours[0]:.0f} h at {temps[0]:.0f} K")
print(f"Cold phase: {hours[1]:.0f} h at {temps[1]:.0f} K")
print(f"Arrhenius factor hot = {rates[0]:.4e}, cold = {rates[1]:.4e}")
print(f"Mean Arrhenius factor = {mean_rate:.4e}")
print(f"Harmonic mean temperature = {T_harm:.2f} K")
print(f"Arithmetic mean temperature = {T_mean:.2f} K")
print(f"Equivalent temperature = {T_eq:.2f} K = {T_eq-273.15:.2f} C")
print(f"T_eq minus arithmetic mean = {T_eq-T_mean:.2f} K")
print(f"Share of damage done hot = {100*hot_share:.2f} %")
print(f"Threshold energy E_c = {k_ev*theta_c:.4f} eV")
print(f"Bounds 2kTmin, 2kTmax = {2*k_ev*330:.4f}, {2*k_ev*420:.4f} eV")
print(f"Low-energy case Ea = {Ea_low:.2f} eV: T_eq = {T_eq_low:.2f} K")
print(f"Swing +-{half_swing:.0f} K about mean: exact shift = "
      f"{T_eq_small-T_mean:.4f} K")
print(f"  small-swing formula = {small_swing_shift(half_swing**2, T_mean):.4f} K")
print(f"Daily cycle: temperature variance = {variance:.2f} K^2")
print(f"  small-swing formula = {small_swing_shift(variance, T_mean):.2f} K")
print(f"Error ratio on halving a sine swing = {error_ratio:.2f}")
print(f"Test: median life {life_test:.0f} h at {T_test:.0f} K, sigma {sigma}")
print(f"Median life at T_eq = {life_eq:.4e} h = {life_eq/hours_per_year:.2f} years")
print(f"Median life at mean T = {life_mean:.4e} h = "
      f"{life_mean/hours_per_year:.1f} years")
print(f"Life overestimate from mean T = factor {life_mean/life_eq:.2f}")
print(f"Service time = {service_hours:.0f} h ({service_days} days)")
print(f"Failed fraction, T_eq = {100*failed_eq:.3f} %")
print(f"Failed fraction, simulated = {100*failed_sim:.3f} % ({parts} parts)")
print(f"Failed fraction, mean T = {failed_mean:.1e}")
print(f"Largest failure-time gap, cycle vs constant = {largest_gap:.2f} h")
print(f"Smooth-profile damage: cycle {D_up:.6f}, reversed {D_down:.6f}")
print(f"  at T_eq {D_const:.6f}, at mean T {D_arith:.6f}")
print(f"With recovery: cycle {R_up:.4f}, reversed {R_down:.4f}")
print("Neglected effects (life ratio = corrected life / model life):")
print(f"1/T prefactor: T_eq = {T_eq_pref:.2f} K, ratio = {life_pref/life_eq:.3f}")
print(f"Current density = {j*1e-4:.1e} A/cm2")
print(f"Gold resistivity at 300 K = {rho_300*1e8:.1f} uohm cm (rough)")
print(f"Metal, oxide thickness = {metal_t*1e9:.0f}, {oxide_t*1e9:.0f} nm")
print(f"Oxide thermal conductivity = {k_oxide:.1f} W/(m K) (rough)")
print(f"Joule heating, hot phase = {heating[0]:.3f} K, "
      f"ratio = {life_ratio_joule:.3f}")
print(f"No current when cold: ratio = {life_ratio_off:.4f}")
print(f"Thermal lag {lag*60:.0f} min: ratio = {life_ratio_lag:.3f}")
for energy, Te, life in ea_cases:
    print(f"Ea = {energy:.1f} eV: T_eq = {Te:.2f} K, ratio = {life/life_eq:.3f}")
print(f"Line length = {line_length*1e6:.0f} um, effective charge = {z_eff:.0f}")
print(f"Critical stress = {stress_c/1e6:.0f} MPa, "
      f"atomic volume = {atom_volume*1e27:.4f} nm3")
print(f"Critical product (jL)_c = {critical_product/100:.0f} A/cm")
print(f"Line product jL = {j*line_length/100:.0f} A/cm")
print(f"Back-stress share of driving force = {100*back_stress_share:.1f} %")
print(f"Expansion mismatch = {expansion_gap*1e6:.1f} ppm/K (rough)")
print(f"Young modulus = {young/1e9:.0f} GPa, Poisson ratio = {poisson:.2f}")
print(f"Elastic stress swing per day, isotropic film = {stress_swing/1e6:.0f} MPa")
print(f"Cyclic yield range, 2 x yield stress = {2*yield_stress/1e6:.0f} MPa (rough)")
print(f"Daily cycles within median life = {life_eq/period:.0f}")
print("tests ok")
```

It prints:

```
Activation energy Ea = 0.90 eV
theta = Ea/k = 10444.1 K; theta/2 = 5222.0 K
Hot phase: 6 h at 420 K
Cold phase: 18 h at 330 K
Arrhenius factor hot = 1.5866e-11, cold = 1.7995e-14
Mean Arrhenius factor = 3.9801e-12
Harmonic mean temperature = 348.68 K
Arithmetic mean temperature = 352.50 K
Equivalent temperature = 397.87 K = 124.72 C
T_eq minus arithmetic mean = 45.37 K
Share of damage done hot = 99.66 %
Threshold energy E_c = 0.0630 eV
Bounds 2kTmin, 2kTmax = 0.0569, 0.0724 eV
Low-energy case Ea = 0.03 eV: T_eq = 350.42 K
Swing +-5 K about mean: exact shift = 0.9531 K
  small-swing formula = 0.9797 K
Daily cycle: temperature variance = 1518.75 K^2
  small-swing formula = 59.52 K
Error ratio on halving a sine swing = 15.85
Test: median life 200 h at 525 K, sigma 0.5
Median life at T_eq = 1.1522e+05 h = 13.15 years
Median life at mean T = 3.3801e+06 h = 385.9 years
Life overestimate from mean T = factor 29.34
Service time = 43800 h (1825 days)
Failed fraction, T_eq = 2.653 %
Failed fraction, simulated = 2.673 % (200000 parts)
Failed fraction, mean T = 1.8e-18
Largest failure-time gap, cycle vs constant = 17.92 h
Smooth-profile damage: cycle 0.908660, reversed 0.908660
  at T_eq 0.908660, at mean T 0.604230
With recovery: cycle 0.2016, reversed 0.3514
Neglected effects (life ratio = corrected life / model life):
1/T prefactor: T_eq = 397.04 K, ratio = 0.799
Current density = 5.0e+05 A/cm2
Gold resistivity at 300 K = 2.4 uohm cm (rough)
Metal, oxide thickness = 1000, 1000 nm
Oxide thermal conductivity = 1.4 W/(m K) (rough)
Joule heating, hot phase = 0.600 K, ratio = 0.965
No current when cold: ratio = 1.0034
Thermal lag 10 min: ratio = 1.061
Ea = 0.8 eV: T_eq = 395.33 K, ratio = 0.573
Ea = 1.0 eV: T_eq = 399.96 K, ratio = 1.741
Line length = 200 um, effective charge = 5
Critical stress = 100 MPa, atomic volume = 0.0170 nm3
Critical product (jL)_c = 632 A/cm
Line product jL = 10000 A/cm
Back-stress share of driving force = 6.3 %
Expansion mismatch = 11.4 ppm/K (rough)
Young modulus = 78 GPa, Poisson ratio = 0.44
Elastic stress swing per day, isotropic film = 143 MPa
Cyclic yield range, 2 x yield stress = 300 MPa (rough)
Daily cycles within median life = 4801
tests ok
```
